# Low-Temperature Charge States of Compensated Selenium Double Donors in Silicon

## Problem

A silicon crystal contains isolated selenium atoms on lattice sites, with density \(N_D\), and shallow acceptors with density \(N_A=1.5\,N_D\). Each selenium atom is a double donor: it can be neutral (D⁰), singly ionized (D⁺) or doubly ionized (D⁺⁺). Removing the first electron to the conduction band costs \(I_1\), and removing the second costs \(I_2\). The crystal is neutral, in the dark and in thermal equilibrium.

Use the rough values \(I_1=0.30\) eV, \(I_2=0.60\) eV, a gap of 1.12 eV, and an acceptor level 0.045 eV above the valence band. Take \(N_D=1.0\times10^{16}\ \mathrm{cm^{-3}}\).

(a) Find the densities \(N_0\), \(N_+\) and \(N_{++}\) of the three donor charge states as \(T\to0\). Which property of \(I_1\) and \(I_2\) decides the answer?

(b) Find the leading correction at small nonzero temperature, and the position of the Fermi level.

(c) Evaluate the populations at 77 K and 300 K, and explain what has changed by 500 K.

(d) How sensitive is the answer to the acceptor density, to electric fields from the other dopants, and to slow electron emission during cooling?

## Solution

### Energies and charge balance

Measure electron energies from the valence-band edge, so that the conduction-band edge \(E_c\) equals the gap. A doubly ionized donor holds neither of its two donor electrons. The first electron added to it enters at the level
\[
E_2=E_c-I_2=1.12-0.60=0.52\ \text{eV},
\]
and the second enters at
\[
E_1=E_c-I_1=1.12-0.30=0.82\ \text{eV}.
\]
The difference is
\[
U=E_1-E_2=I_2-I_1=0.30\ \text{eV}.
\]
A positive \(U\) means that the second added electron is less strongly bound than the first. These levels are differences between total energies of charge states, so they include the change in the first electron's state when the second arrives.

Every donor is in one of three charge states:
\[
N_0+N_++N_{++}=N_D. \tag{1}
\]
Let \(n\) and \(p\) be the densities of free electrons and holes, and \(M\) the density of neutral acceptors. Equating positive and negative charge gives
\[
N_++2N_{++}+p=N_A-M+n. \tag{2}
\]
The factor 2 is the charge of D⁺⁺.

### (a) The ground state

Charge balance alone does not fix the three populations. If all acceptors are filled and there are no free carriers, (2) becomes \(N_++2N_{++}=1.5N_D\). Subtracting (1) gives
\[
N_{++}=\tfrac12N_D+N_0, \tag{3}
\]
and inserting this into (1) gives
\[
N_+=N_D-N_0-\left(\tfrac12N_D+N_0\right)=\tfrac12N_D-2N_0. \tag{4}
\]
One density, \(N_0\), is still free. Since \(N_+\) cannot be negative, it lies between 0 and \(N_D/4\). The mean donor charge is \(+1.5\) throughout this range.

The energy decides. To treat all possible electron transfers together, keep \(M\), \(n\) and \(p\) in the calculation. Substitute \(N_{++}=N_D-N_+-N_0\) into (2):
\[
2N_D-N_+-2N_0+p=1.5N_D-M+n,
\]
so the density of electrons held on donors is
\[
N_++2N_0=\tfrac12N_D+M+p-n. \tag{5}
\]
A D⁺ contributes energy \(E_2\), and a D⁰ contributes \(E_1+E_2=2E_2+U\). Filled acceptors contribute \(E_A=0.045\) eV each and free electrons at least \(E_c\). A hole at the valence-band edge contributes zero, and a deeper one costs more. Ignoring for now the electric interaction between different centres, the lowest energy density for given populations is
\[
\begin{aligned}
W&=E_2N_++(2E_2+U)N_0+E_A(N_A-M)+E_cn\\
&=E_2(N_++2N_0)+UN_0+E_A(N_A-M)+E_cn.
\end{aligned}
\]
Now use (5) in the first term and collect the coefficients:
\[
W=\tfrac12E_2N_D+E_AN_A+UN_0+(E_2-E_A)M+E_2p+I_2n, \tag{6}
\]
where \(E_c-E_2=I_2\). The first two terms are constant. The other coefficients are
\[
U=0.30,\qquad E_2-E_A=0.475,\qquad E_2=0.52,\qquad I_2=0.60\ \text{eV}.
\]
All are positive, and all four densities can vanish together. The minimum is therefore at \(N_0=M=p=n=0\), and (3) and (4) give
\[
\boxed{N_0=0,\qquad N_+=N_{++}=\tfrac12N_D=5.0\times10^{15}\ \mathrm{cm^{-3}}.}
\]

In terms of electrons, the acceptors first take one electron from every donor. They have then been supplied with \(N_D\) electrons and still need \(0.5N_D\), which come from half of the D⁺ centres. No neutral donor remains, because the reaction
\[
2\,\mathrm D^+\longrightarrow \mathrm D^0+\mathrm D^{++}
\]
conserves charge but costs \(U\).

The sign of \(U\) is thus essential. If \(U\) were negative, with the mean of the two donor levels still between the acceptor level and the conduction band, the reaction would release energy. The system would then go to the other end of the allowed range:
\[
N_0=\tfrac14N_D,\qquad N_+=0,\qquad N_{++}=\tfrac34N_D.
\]
The mean charge would again be \(+1.5\), but the charge states would be different.

For another ratio \(c=N_A/N_D\) between 1 and 2, the same subtraction gives \(N_{++}-N_0=(c-1)N_D\). With \(U>0\) and \(N_0=0\),
\[
N_{++}=(c-1)N_D,\qquad N_+=(2-c)N_D. \tag{7}
\]
Setting these equal gives \(c=1.5\). At \(c=1\) every donor is D⁺, and at \(c=2\) every donor is D⁺⁺.

### (b) Small nonzero temperature

Let \(\mu\) be the Fermi level and \(k\) Boltzmann's constant. Keep the lowest orbital state of each donor charge state. D⁺⁺ has one such state, D⁺ has two because its electron may have either spin, and D⁰ has one because its two electrons have opposite spins. A state with energy \(E\) and \(j\) electrons has weight \(\exp[-(E-j\mu)/kT]\). Hence
\[
\frac{N_+}{N_{++}}=2e^{(\mu-E_2)/kT},\qquad
\frac{N_0}{N_+}=\frac12e^{(\mu-E_1)/kT}. \tag{8}
\]
Dividing the second ratio by the first removes \(\mu\):
\[
\frac{N_0N_{++}}{N_+^2}=\frac14e^{(E_2-E_1)/kT}=\frac r4,
\qquad r=e^{-U/kT}. \tag{9}
\]

While free carriers and neutral acceptors are negligible, (3) and (4) hold. With \(x=N_0/N_D\), equation (9) becomes
\[
x\left(\tfrac12+x\right)=\frac r4\left(\tfrac12-2x\right)^2
=\frac r{16}-\frac r2x+rx^2.
\]
Collecting powers of \(x\),
\[
(1-r)x^2+\frac{1+r}{2}x-\frac r{16}=0.
\]
The discriminant is
\[
\frac{(1+r)^2}{4}+\frac{r(1-r)}4=\frac{1+3r}{4}.
\]
For \(U>0\) we have \(r<1\), so the two roots have opposite signs. The positive one, after multiplying numerator and denominator by the conjugate sum, is
\[
x=\frac{r/4}{1+r+\sqrt{1+3r}}. \tag{10}
\]
When \(kT\ll U\), \(r\) is small, the denominator tends to 2, and
\[
\frac{N_0}{N_D}\simeq\frac18e^{-U/kT}. \tag{11}
\]
By (3) and (4), D⁺⁺ rises by this fraction and D⁺ falls by twice it, as long as free holes and neutral acceptors are much rarer than D⁰. For the values used here this holds up to about 200 K. By 300 K free holes outnumber the neutral donors, and both small shifts have changed sign.

The opposite limit, \(kT\gg U\), shows what the energy cost does. Then \(r\to1\), and (10) gives \(x=1/16\), with \(N_+/N_D=3/8\) and \(N_{++}/N_D=9/16\). These are the results of filling each of two spin states independently with probability \(1/4\). This limit belongs to the donor model without free carriers; it does not describe hot silicon.

At low temperature \(N_+\simeq N_{++}\), so the first ratio in (8) is 1 and
\[
\mu\simeq E_2-kT\ln2. \tag{12}
\]
The Fermi level approaches the level between D⁺ and D⁺⁺. The term \(kT\ln2\) compensates for the two spin states of D⁺.

### (c) Numbers at three temperatures

At 77 K, \(kT=0.00664\) eV and \(U/kT\simeq45\). Equation (11) gives a neutral fraction of \(2.9\times10^{-21}\), while
\[
\mu=0.52-0.00664\ln2=0.515\ \text{eV}.
\]
The D⁺ and D⁺⁺ densities are each \(5.0\times10^{15}\ \mathrm{cm^{-3}}\). The tiny neutral fraction is a result for identical donors in equilibrium, not a forecast for a real sample.

At 300 K, \(kT=0.02585\) eV and \(U/kT\simeq11.6\). The neutral fraction is then \(1.1\times10^{-6}\). The density of free holes is \(6.6\times10^{-6}N_D\), so holes now cause the larger departure from equality. Both numbers are tiny, and the equal division is already well established at room temperature.

To follow the rise of free carriers, solve (1), (2) and (8) together with
\[
n=N_ce^{-(E_c-\mu)/kT},\qquad p=N_ve^{-\mu/kT},
\]
\[
\frac{M}{N_A}=\frac{4e^{(E_A-\mu)/kT}}{1+4e^{(E_A-\mu)/kT}}.
\]
The factor 4 is the number of hole states assigned to a neutral acceptor. The band densities are \(N_{c,v}=2(2\pi m_{c,v}kT/h^2)^{3/2}\), where \(h\) is Planck's constant and \(m_c\) and \(m_v\) are 1.1 and 0.8 free-electron masses, both rough. The single unknown \(\mu\) is found by numerical root finding. The gap and donor depths are held fixed as the temperature changes.

| \(T\) (K) | D⁰ fraction | D⁺ fraction | D⁺⁺ fraction |
|---:|---:|---:|---:|
| 77 | \(2.9\times10^{-21}\) | 0.500 | 0.500 |
| 300 | \(1.1\times10^{-6}\) | 0.500 | 0.500 |
| 500 | \(1.5\times10^{-4}\) | 0.535 | 0.465 |

The change at 500 K can be traced through charge balance. Define \(\delta=(n-p-M)/N_D\). Repeating the subtraction that led to (3) and (4), now with all terms of (2), gives
\[
\frac{N_{++}}{N_D}=\frac12+\delta+x,\qquad
\frac{N_+}{N_D}=\frac12-\delta-2x.
\]
At 500 K the solution has \(n=3.2\times10^{13}\) and \(p=3.85\times10^{14}\ \mathrm{cm^{-3}}\), and a fraction \(1.1\times10^{-4}\) of the acceptors is neutral. Therefore
\[
\delta\simeq\frac{0.32\times10^{14}-3.85\times10^{14}}{10^{16}}-1.5(1.1\times10^{-4})
\simeq-0.035.
\]
Holes supply part of the positive charge, so fewer donors need to be doubly ionized. This effect is much larger than the neutral-donor fraction. In this example the equality is lost mainly through free holes, not through the reaction that forms D⁰.

The size of the shift depends on the fixed gap. Silicon's gap at 500 K is smaller than the value used here by roughly 0.05 eV. With the donor depths unchanged, \(E_2\) would then lie 0.05 eV closer to the valence band. For the same \(\mu-E_2\), the hole density would be larger by a factor \(e^{0.05/0.0431}\simeq3\). Solving again with a gap of 1.07 eV, so that \(\mu\) readjusts, gives a factor of 2.5 and a D⁺ fraction of 0.59. The rough hole mass matters too: with \(m_v=1.15\) and the gap at 1.12 eV, the D⁺ fraction is 0.56. The 500 K row therefore shows the direction and cause of the change, but not its size in real silicon.

### (d) Sensitivity and the real material

**Acceptor density.** Raise \(N_A\) by 1 percent at fixed \(N_D\), so that \(c=1.515\). Equation (7) gives
\[
\frac{N_+}{N_D}=0.485,\qquad \frac{N_{++}}{N_D}=0.515.
\]
Each population changes by 3 percent of its original value. Equal populations therefore require close control of the doping ratio, even though they need no fine adjustment of temperature.

**Fields of the other dopants.** Charged centres shift one another's levels. To estimate the effect, place four donors and six acceptors at random in a cube of volume \(4/N_D\). Give each pair of charges \(q_ie\) and \(q_je\), a distance \(R_{ij}\) apart, the energy \(q_iq_je^2/(4\pi\varepsilon_0\varepsilon_rR_{ij})\), with \(\varepsilon_r=11.7\). Then list all neutral distributions of electrons over the ten centres and select the one of lowest energy. In 300 random arrangements, the lowest state had two D⁺ and two D⁺⁺ each time. With \(I_1\) and \(I_2\) exchanged, so that \(U=-0.30\) eV, it had one D⁰ and three D⁺⁺ each time.

For positive \(U\), the root-mean-square spread of the electron energy at the donor sites was 0.0078 eV. This is small compared with \(U\), so the fields influence which donors become D⁺⁺ without changing the count in these samples. The spread is not small compared with \(kT\) at 77 K, however. Equation (12), which assumes identical levels, then locates the Fermi level only to within about this spread. The small cubes omit fields from more distant charges, so 0.0078 eV is too low. In periodically repeated cells at 77 K the spread grows from about 0.009 eV with 4 donors to about 0.013 eV with 400 donors, still rising slowly, and the Fermi level lies about 0.003 eV above (12) in the larger cells. The spread remains far below \(U\).

**Cooling.** Equilibrium requires electrons to move between donors. Let D⁺ capture free electrons with cross-section \(\sigma\), let \(v\) be the thermal speed, and let \(e_0\) be the emission rate of one D⁰. In equilibrium, emission balances capture:
\[
e_0N_0=\sigma v\,nN_+.
\]
Equation (8) gives \(N_+/N_0=2e^{(E_1-\mu)/kT}\). Inserting this and the expression for \(n\),
\[
e_0=2\sigma vN_c e^{(\mu-E_c+E_1-\mu)/kT}
=2\sigma vN_ce^{-I_1/kT}.
\]
Take \(\sigma=10^{-15}\ \mathrm{cm^2}\) as a rough value and \(v=\sqrt{3kT/m}\), with \(m\) equal to 0.26 free-electron masses. The rate is \(1.2\times10^7\ \mathrm{s^{-1}}\) at 300 K, \(1\ \mathrm{s^{-1}}\) near 130 K, and \(2\times10^{-9}\ \mathrm{s^{-1}}\) at 77 K.

Near 130 K the equilibrium neutral fraction is already below \(10^{-11}\) for donors with no other donor within about 1 nm, even with a level spread of about 0.01 eV. Closer pairs are an exception. In the point-charge model, two donors about 0.4 nm apart or less lower their energy by making one of them neutral, and random placement on lattice sites then leaves a neutral fraction of order \(10^{-6}\) at any low temperature. Such pairs are no longer isolated donors, and they are too rare to affect the equal division. A sample cooled slowly through this region in the dark therefore arrives at 77 K with the equal division in place. This concerns the counts, not which donors are D⁺⁺. Exchanging an electron between D⁺ and D⁺⁺ through the bands needs more energy, \(I_2=0.60\) eV by way of the conduction band or \(E_2=0.52\) eV by way of the valence band, so for comparable capture cross-sections it stops at a higher temperature. The arrangement found at 77 K may therefore be left over from that temperature. If light creates D⁰ at 77 K, thermal emission is too slow to restore equilibrium in an ordinary experiment.

Direct tunnelling offers little help at the typical donor spacing \(R=N_D^{-1/3}=46\) nm. A bound electron's wave function decays over roughly \(a=\hbar/\sqrt{2m_tI_1}=0.82\) nm, where \(m_t\) is 0.19 free-electron masses. The light mass is used because it gives the longer decay length. A transfer probability proportional to \(e^{-2R/a}\) then has an exponent of about \(-110\). For random placement, the median distance from a D⁰ to the nearest D⁺⁺ is shorter, about 32 nm, which still gives about \(-80\). One D⁰ in ten has a D⁺⁺ within 17 nm, where the exponent is only about \(-40\); with an attempt rate as high as \(10^{13}\ \mathrm{s^{-1}}\), several percent of the D⁰ centres could tunnel within an hour.

**Selenium in silicon.** The two ionization energies match isolated selenium to one figure, which is enough for the equal division but not for the small neutral fractions: values of 0.307 and 0.593 eV raise the D⁰ fraction by a factor of about 7 at 77 K and 1.7 at 300 K. The chosen doping is far from degenerate, but it is of the order of the equilibrium solubility of selenium in silicon. The gap is about 0.05 eV larger at 77 K than the value used here. With the donor depths below the conduction band held fixed, this raises \(\mu\) above the valence band by 0.05 eV but leaves the populations unchanged to the digits given.

The assumption most easily broken is that all selenium atoms are isolated. Selenium also forms pairs and complexes with levels of their own. As an illustration, suppose that 10 percent of the selenium atoms were in complexes that supplied no electrons. For the remaining isolated donors, \(c=1.5/0.9=1.67\), and (7) would give 33 percent D⁺ and 67 percent D⁺⁺. Complexes that do donate electrons would shift the balance by a different amount. The ratio that matters is therefore the number of electrons the acceptors take from isolated selenium, divided by the number of isolated selenium atoms.
